# Current Scaling of Tip-Induced Hydrogen Desorption from a Truncated Harmonic Ladder: a numerical check

```python
"""Current-driven desorption from a truncated harmonic ladder.

Result under test: with single-quantum jumps and negligible heat,
    R -> N * gamma * y**N   as y -> 0,   y = f*I/(e*gamma).
N     : quanta needed to desorb, starting from the ground level
gamma : damping rate of the first excited level
f     : probability per electron of exciting 0 -> 1
I, e  : tunnelling current and elementary charge
Levels 0..N-1 are bound; arrival at N or above is desorption.
Exact mean time: T = sum_{n=1..N} ((D/U)**n - 1)/n/(D-U), with upward
rates (n+1)*U and downward rates n*D.  R = 1/T.
eps2, eps3: rates of 0->2 and 0->3 jumps divided by the 0->1 rate.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

mp.mp.dps = 150  # escape times span many decades


def ladder_matrix(N, jumps, down):
    """Minus the generator; jumps[m-1] is the rate of 0 -> m."""
    A = mp.zeros(N, N)
    for n in range(N):
        for m, rate in enumerate(jumps, 1):
            w = mp.mpf(rate) * math.comb(n + m, m)
            A[n, n] += w
            if n + m < N:
                A[n, n + m] -= w
        if n > 0:
            A[n, n] += n * mp.mpf(down)
            A[n, n - 1] -= n * mp.mpf(down)
    return A


def solved_rate(N, jumps, down):
    """Inverse mean escape time from level 0, by linear equations."""
    A = ladder_matrix(N, jumps, down)
    return 1 / mp.lu_solve(A, mp.ones(N, 1))[0]


def formula_rate(N, U, D):
    return (D - U) / sum(((D / U)**n - 1) / n for n in range(1, N + 1))


def formula_exponent(N, y):
    r = 1 + 1 / y
    return (r**N - 1) / sum((r**n - 1) / n for n in range(1, N + 1))


def slope(rate_of_y, y):
    """Logarithmic slope by central difference."""
    h = mp.mpf(10)**-8
    y = mp.mpf(y)
    return (mp.log(rate_of_y(y * (1 + h)) / rate_of_y(y * (1 - h)))
            / mp.log((1 + h) / (1 - h)))


def single(N):
    """Rate in units of gamma, cold ladder, one quantum per jump."""
    return lambda y: solved_rate(N, [y], 1 + y)


# --- harmonic matrix elements from wavefunctions on a grid ---
q = np.linspace(-14, 14, 4001)
dq = q[1] - q[0]
psi = [np.pi**-0.25 * np.exp(-q**2 / 2)]
psi.append(math.sqrt(2) * q * psi[0])
for n in range(1, 14):
    psi.append(math.sqrt(2 / (n + 1)) * q * psi[n]
               - math.sqrt(n / (n + 1)) * psi[n - 1])
for n in range(12):
    one = np.sum(psi[n + 1] * q * psi[n]) * dq
    two = np.sum(psi[n + 2] * q * psi[n]) * dq
    assert abs(2 * one**2 - (n + 1)) < 1e-8
    assert abs(two) < 1e-8

# --- exact mean time against solution of the linear equations ---
for N in (1, 2, 5, 12):
    for y in (0.003, 0.1, 2.0):
        for heat in (0.0, 0.02):
            U, D = mp.mpf(y) + heat, 1 + mp.mpf(y) + heat
            ratio = solved_rate(N, [U], D) / formula_rate(N, U, D)
            assert abs(ratio - 1) < 1e-12

# --- low- and high-current limits, first correction, exponent ---
for N in (2, 5, 12):
    y = mp.mpf(10)**-6
    rate = single(N)(y)
    assert abs(rate / (N * y**N) - 1) < 1e-4
    correction = (1 - rate / (N * y**N)) / y
    assert abs(correction / (mp.mpf(N)**2 / (N - 1)) - 1) < 1e-3
    assert abs(slope(single(N), y) - N) < 1e-4
    assert abs(single(N)(10000) * N / 10000 - 1) < 1e-3
    assert abs(slope(single(N), 10000) - 1) < 1e-3
    for y in (0.01, 0.2, 3.0):
        error = slope(single(N), y) - formula_exponent(N, mp.mpf(y))
        assert abs(error) < 1e-8

# --- heat: exponent in current when heat and current compete ---
heat = mp.mpf(10)**-5
warm = lambda y: solved_rate(5, [y + heat], 1 + y + heat)
for y in (1e-6, 1e-5, 1e-4):
    assert abs(slope(warm, y) / (5 * y / (y + heat)) - 1) < 0.01
    assert abs(warm(mp.mpf(y)) / (5 * (y + heat)**5) - 1) < 0.01

# --- two-quantum jumps: first correction and lowest exponent ---
for N in (5, 12):
    y, eps = mp.mpf(10)**-5, mp.mpf(10)**-11
    gain = solved_rate(N, [y, eps * y], 1 + y) / single(N)(y) - 1
    assert abs(gain / (N * (N - 1) * eps / (4 * y)) - 1) < 0.01
    double = lambda y: solved_rate(N, [y, 3e-4 * y], 1 + y)
    assert abs(slope(double, 1e-10) - (N + 1) // 2) < 1e-3

# --- unequal ladder: limiting rate is a ratio of products ---
rng = np.random.default_rng(4)
N, y = 7, mp.mpf(10)**-7
ups = [y * mp.mpf(v) for v in rng.uniform(0.5, 3, N)]
downs = [mp.mpf(v) for v in rng.uniform(0.5, 3, N)]
A = mp.zeros(N, N)
for n in range(N):
    A[n, n] = ups[n] + (downs[n] if n else 0)
    if n + 1 < N:
        A[n, n + 1] = -ups[n]
    if n:
        A[n, n - 1] = -downs[n]
general = 1 / mp.lu_solve(A, mp.ones(N, 1))[0]
assert abs(general * mp.fprod(downs[1:]) / mp.fprod(ups) - 1) < 1e-4

# --- example: rough values for hydrogen-terminated silicon ---
quantum, barrier = 0.26, 3.0       # eV
gamma, f = 1.0e8, 1.0e-4           # 1/s, per electron
bias, temperature = 2.5, 300.0     # V, K
N = math.ceil(barrier / quantum)
kT = const.k * temperature / const.e
bose = 1 / math.expm1(quantum / kT)
y_per_nA = f * 1e-9 / const.e / gamma

# --- momentum kick averaged over exponential resonance lifetimes ---
size = 50
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
w, V = np.linalg.eigh(ladder + ladder.T)
times, weights = np.polynomial.laguerre.laggauss(40)
kick = math.sqrt(f / 2)


def kick_probability(n, m):
    amp = np.exp(1j * kick * np.outer(times, w)) @ (V[m] * V[n])
    return float(np.sum(weights * np.abs(amp)**2))


P1, P2, P3 = (kick_probability(0, m) for m in (1, 2, 3))
assert abs(P1 / f - 1) < 0.01
assert abs(P2 / P1 / (3 * f) - 1) < 0.01
assert abs(P3 / P1 / (15 * f**2) - 1) < 0.01
assert abs(kick_probability(3, 5) / P2 / 10 - 1) < 0.02
eps2, eps3 = 3 * f, 15 * f**2

# --- electron windows for loss and gain of one quantum ---
E = np.linspace(-3, 6, 90001)
fermi = lambda x: 0.5 * (1 - np.tanh(x / (2 * kT)))
loss = np.sum(fermi(E - bias) * (1 - fermi(E - quantum)))
gain = np.sum(fermi(E - bias) * (1 - fermi(E + quantum)))
window_ratio = gain / loss
assert abs(window_ratio / ((bias + quantum) / (bias - quantum)) - 1) < 1e-6

# --- Morse bond with the same fundamental and dissociation energy ---
b = 2 * quantum - 4 * barrier
chi = (-b - math.sqrt(b * b - 4 * quantum**2)) / 2   # eV
lam = (quantum + 2 * chi) / (2 * chi)
step = 0.05
z = np.arange(-1.3, 32, step)
d = np.subtract.outer(np.arange(len(z)), np.arange(len(z)))
sign = np.where(d % 2 == 0, 1.0, -1.0)
H = 2 * sign / (step**2 * np.where(d == 0, 1, d)**2)
np.fill_diagonal(H, np.pi**2 / (3 * step**2)
                 + lam**2 * (np.exp(-2 * z) - 2 * np.exp(-z)))
levels = np.linalg.eigvalsh(H) * chi
assert abs(levels[1] - levels[0] - quantum) < 1e-5
assert abs(levels[0] + barrier) < 1e-5
morse_rungs = int(np.sum(levels < 0))
assert morse_rungs == math.floor(lam + 0.5)

# --- mean time against the slowest decay rate of survival ---
current = 5.0  # nA
y0 = current * y_per_nA
log_rate = lambda I: math.log(
    gamma * formula_rate(N, I * y_per_nA, 1 + I * y_per_nA))
I_one = brentq(log_rate, 1, 1000)
for y in (y0, I_one * y_per_nA):
    A = ladder_matrix(N, [y], 1 + y)
    v = mp.ones(N, 1)
    for _ in range(4):
        new = mp.lu_solve(A, v)
        slowest = v[0] / new[0]
        v = new / new[0]
    assert abs(slowest / single(N)(y) - 1) < 1e-6

# --- printed results ---
print(f"vibrational quantum            {quantum:.2f} eV")
print(f"desorption energy              {barrier:.2f} eV")
print(f"energy / quantum               {barrier / quantum:.2f}")
print(f"quanta required N              {N}")
print(f"damping rate gamma             {gamma:.1e} 1/s")
print(f"inelastic fraction f           {f:.1e} per electron")
print(f"bias                           {bias:.1f} V")
print(f"temperature                    {temperature:.0f} K")
print(f"thermal occupation n_B         {bose:.2e}")
print(f"y per nA                       {y_per_nA:.5f} 1/nA")
print("Columns: I (nA), y, exact R (1/s), power-law R (1/s),")
print("  exponent, exponent with 2- and 3-quantum jumps")
multi = lambda y: solved_rate(N, [y, eps2 * y, eps3 * y], 1 + y)
for I in (1, 2, 5, 10, 20, 50, 100):
    y = I * y_per_nA
    R = float(gamma * single(N)(y))
    a1 = float(formula_exponent(N, y))
    a2 = float(slope(multi, y))
    print(f"{I:4d} {y:.4f} {R:.3e} {N * gamma * y**N:.3e}"
          f" {a1:.2f} {a2:.2f}")
y_low = N * (N - 1) * eps2 / 4
y_high = (N - 1) / N**2
print(f"two-quantum ratio eps2         {eps2:.2e}")
print(f"three-quantum ratio eps3       {eps3:.2e}")
print(f"window bound 4/N^3 for eps2    {4 / N**3:.2e}")
print(f"lower edge, two-quantum jumps  {y_low:.4f} (y)")
print(f"lower edge as current          {y_low / y_per_nA:.2f} nA")
print(f"upper edge, (N-1)/N^2          {y_high:.4f} (y)")
print(f"upper edge as current          {y_high / y_per_nA:.2f} nA")
print(f"thermal edge N*n_B as current  {N * bose / y_per_nA:.3f} nA")
y1 = I_one * y_per_nA
print(f"current for R = 1 per second   {I_one:.2f} nA")
print(f"y at that current              {y1:.4f}")
print(f"exponent at that current       {formula_exponent(N, y1):.2f}")
print(f"same, with multi-quantum jumps {float(slope(multi, y1)):.2f}")
base = single(N)(y0)
hot = solved_rate(N, [y0 + bose], 1 + y0 + bose)
two = solved_rate(N, [y0, eps2 * y0], 1 + y0)
uneven = solved_rate(N, [y0], 1 + window_ratio * y0)
fewer = single(N - 1)(y0)
print(f"Rate factors at {current:.0f} nA relative to the exact model:")
print(f"  heat at {temperature:.0f} K                {float(hot / base):.4f}")
print(f"  two-quantum jumps            {float(two / base):.3f}")
print(f"  two- and three-quantum jumps {float(multi(y0) / base):.3f}")
print(f"  unequal electron up and down {float(uneven / base):.3f}")
print(f"  one rung fewer               {float(fewer / base):.1f}")
print(f"electron down/up ratio         {window_ratio:.3f}")
print(f"Morse anharmonic constant      {chi:.5f} eV")
print(f"Morse rungs to the continuum   {morse_rungs}")
print("no test failed")
```

Running it gives:

```
vibrational quantum            0.26 eV
desorption energy              3.00 eV
energy / quantum               11.54
quanta required N              12
damping rate gamma             1.0e+08 1/s
inelastic fraction f           1.0e-04 per electron
bias                           2.5 V
temperature                    300 K
thermal occupation n_B         4.29e-05
y per nA                       0.00624 1/nA
Columns: I (nA), y, exact R (1/s), power-law R (1/s),
  exponent, exponent with 2- and 3-quantum jumps
   1 0.0062 3.866e-18 4.194e-18 11.92 10.61
   2 0.0125 1.460e-14 1.718e-14 11.84 11.11
   5 0.0312 6.848e-10 1.024e-09 11.60 11.30
  10 0.0624 1.898e-06 4.194e-06 11.23 11.07
  20 0.1248 3.680e-03 1.718e-02 10.55 10.47
  50 0.3121 2.910e+01 1.024e+03 8.88 8.84
 100 0.6242 7.191e+03 4.194e+06 6.93 6.91
two-quantum ratio eps2         3.00e-04
three-quantum ratio eps3       1.50e-07
window bound 4/N^3 for eps2    2.31e-03
lower edge, two-quantum jumps  0.0099 (y)
lower edge as current          1.59 nA
upper edge, (N-1)/N^2          0.0764 (y)
upper edge as current          12.24 nA
thermal edge N*n_B as current  0.082 nA
current for R = 1 per second   34.78 nA
y at that current              0.2170
exponent at that current       9.66
same, with multi-quantum jumps 9.61
Rate factors at 5 nA relative to the exact model:
  heat at 300 K                1.0161
  two-quantum jumps            1.383
  two- and three-quantum jumps 1.398
  unequal electron up and down 0.926
  one rung fewer               30.3
electron down/up ratio         1.232
Morse anharmonic constant      0.00589 eV
Morse rungs to the continuum   23
no test failed
```
